# Band splitting in the binary CPA with a semicircular band

Take an alloy whose sites carry one orbital each, with energy $+a$ or $-a$ at equal probability, and switch the hopping off. The averaged on-site Green function is then
$$G(z)=\frac{1/2}{z-a}+\frac{1/2}{z+a}=\frac{z}{z^2-a^2}=\frac{1}{z-a^2/z}.$$
There are two sharp levels, and if $G$ is written as $1/(z-\Sigma)$ the self-energy $\Sigma=a^2/z$ has a pole midway between them. In the opposite case $a=0$ there is one band and $\Sigma=0$. Somewhere between these limits one band must become two and the pole must appear.

## Question

Rydberg atomic units are used: energies are in Ry, and $G$ and densities of states are in Ry$^{-1}$ per site (spin is ignored). The Hamiltonian is $H=K+\sum_n\varepsilon_n|n\rangle\langle n|$. The hopping $K$ is not random and has the local density of states $\rho_0(\varepsilon)=(2/\pi D^2)\sqrt{D^2-\varepsilon^2}$ for $|\varepsilon|\le D$. The site energies are independent, $\varepsilon_A=+\delta/2$ with probability $c_A=c$ and $\varepsilon_B=-\delta/2$ with probability $c_B=1-c$, where $0<c<1$ and $\delta>0$. Write $t=D/2$, $a=\delta/2$.

(a) Find $G_0(\zeta)=\int\rho_0(\varepsilon)\,d\varepsilon/(\zeta-\varepsilon)$ and characterize its branch.

(b) Reduce the single-site coherent potential approximation (CPA) to a cubic equation for $G(z)$.

(c) Show that for $\operatorname{Im}z>0$ exactly one root is physical, and state when $\rho(E)>0$.

(d) For $c=1/2$ find $\rho(0)$ and all band edges, and show that the band splits when $\delta>D$.

(e) Describe $\Sigma$ and $\rho$ near $E=0$ above, at and just beyond the threshold.

(f) Evaluate the results for $D=0.20$ Ry and $\delta=0.12$, $0.20$, $0.30$ Ry.

(g) Say how far the result describes a real lattice.

## Model answers

### (a) The host Green function

Define $q$ by $\zeta=t(q+1/q)$, that is $q^2-(\zeta/t)q+1=0$. The two roots have product 1. A root $q=e^{i\varphi}$ of modulus 1 gives $\zeta=D\cos\varphi$, a point of the band, so off the band exactly one root has $|q|<1$; take that one. With $\varepsilon=D\cos\theta$, $\rho_0\,d\varepsilon$ becomes $(2/\pi)\sin^2\theta\,d\theta$ on $[0,\pi]$, or $(1/\pi)\sin^2\theta\,d\theta$ on $[0,2\pi]$ because the integrand is even in $\theta$. The denominator factorizes,
$$\zeta-2t\cos\theta=\frac{t}{q}\,(1-qe^{i\theta})(1-qe^{-i\theta}),$$
and adding two geometric series gives
$$\sum_{n=-\infty}^{\infty}q^{|n|}e^{in\theta}=\frac{1}{1-qe^{i\theta}}+\frac{1}{1-qe^{-i\theta}}-1=\frac{1-q^2}{(1-qe^{i\theta})(1-qe^{-i\theta})}.$$
Since $\sin^2\theta=\tfrac12-\tfrac14e^{2i\theta}-\tfrac14e^{-2i\theta}$, only $n=0,\pm2$ survive the integral:
$$G_0=\frac{q}{t(1-q^2)}\cdot\frac{1}{\pi}\cdot2\pi\left(\tfrac12-\tfrac12q^2\right)=\frac{q}{t}.$$
Therefore $G=G_0(\zeta)$ holds exactly when
$$\zeta=\frac1G+t^2G,\qquad |tG|<1. \tag{1}$$
Solving the quadratic gives $G_0=(2/D^2)\big(\zeta-\sqrt{\zeta^2-D^2}\big)$ with the root that behaves as $\zeta$ at infinity.

### (b) The cubic

CPA replaces every $\varepsilon_n$ by one complex energy $\Sigma(z)$. The on-site Green function of this medium is $G=\langle n|(z-\Sigma-K)^{-1}|n\rangle=G_0(z-\Sigma)$. Restoring the true energy $\varepsilon_i$ on one site is a perturbation $v_i=\varepsilon_i-\Sigma$ on that site alone, so the Dyson equation closes there: $G_i=G+Gv_iG_i$. Hence
$$G_i=\frac{1}{1/G+\Sigma-\varepsilon_i}=G+G\,T_i\,G,\qquad T_i=\frac{v_i}{1-v_iG}.$$
The CPA condition is that a real atom in the medium scatters nothing on average, $\sum_ic_iT_i=0$. Because $G\neq0$ for $\operatorname{Im}z>0$, this is the same as $\sum_ic_iG_i=G$, or
$$G=F(w)\equiv\frac{c}{w-a}+\frac{1-c}{w+a},\qquad w\equiv\frac1G+\Sigma. \tag{2}$$
Equation (1) with $\zeta=z-\Sigma$ reads $z-\Sigma=1/G+t^2G$, so $w=z-t^2G$ and $\Sigma$ has dropped out. This elimination is special to the semicircle. Multiply (2) by $w^2-a^2$; the right side becomes $c(w+a)+(1-c)(w-a)=w+(2c-1)a$. Inserting $w$,
$$G\,(z^2-2t^2zG+t^4G^2-a^2)=z-t^2G+(2c-1)a,$$
and collecting powers of $G$,
$$t^4G^3-2t^2z\,G^2+(z^2-a^2+t^2)\,G-z-(2c-1)a=0. \tag{3}$$
For $t=0$, $c=1/2$ this returns $G=z/(z^2-a^2)$, the opening case. In the variable $w$ the same equation is
$$z=\mathcal Z(w)\equiv w+t^2F(w),\qquad P(w)\equiv(w-z)(w^2-a^2)+t^2\,[\,w+(2c-1)a\,]=0, \tag{4}$$
with $P(w)=(w^2-a^2)(\mathcal Z(w)-z)$.

### (c) The physical root

A retarded solution must have $\operatorname{Im}\Sigma\le0$ for $\operatorname{Im}z>0$. Then $\operatorname{Im}(z-\Sigma)>0$, the integral defining $G_0$ gives $\operatorname{Im}G<0$, and $\operatorname{Im}w=\operatorname{Im}z-t^2\operatorname{Im}G>0$. The physical root lies in the upper half $w$ plane.

There is exactly one such root. First, $P(a)=2cat^2$ and $P(-a)=-2(1-c)at^2$ do not vanish, so a real root $w$ would give the real value $z=\mathcal Z(w)$, which is excluded. The roots of the monic cubic $P$ move continuously with $z$, so none crosses the real axis while $z$ moves in the upper half plane, and they can be counted at $z=iy$ with large $y$. There $P/(-z)\to w^2-a^2$ for bounded $w$, which puts two roots near $\pm a$; the three roots sum to $z$, so the third is near $z$. Near $\varepsilon_i$ equation (4) reduces to $t^2c_i/(w-\varepsilon_i)\approx z$, so $w\approx\varepsilon_i+t^2c_i/(iy)$ lies below the axis. One root lies above.

That root does solve CPA. Let $S=\sum_ic_i/|w-\varepsilon_i|^2$, so that $\operatorname{Im}F=-S\operatorname{Im}w$. The imaginary part of (4) is $\operatorname{Im}z=(1-t^2S)\operatorname{Im}w$, which forces $t^2S<1$. The Cauchy–Schwarz inequality gives
$$|F|\le\sum_i\sqrt{c_i}\,\frac{\sqrt{c_i}}{|w-\varepsilon_i|}\le\sqrt{S},$$
since $\sum_i c_i=1$. With $G=F(w)$ this yields $|tG|<1$, the branch condition in (1). With $\Sigma=w-1/G$ and $\operatorname{Im}(1/F)=-\operatorname{Im}F/|F|^2$ it yields $\operatorname{Im}\Sigma=(1-S/|F|^2)\operatorname{Im}w\le0$. Finally $z-\Sigma=t^2G+1/G$, so $G=G_0(z-\Sigma)$.

The density of states is $\rho(E)=-\operatorname{Im}G(E+i0)/\pi=\operatorname{Im}w/(\pi t^2)$. At real $E$ the cubic has real coefficients. If it has a complex pair, the upper member stays above the axis for $z$ near $E$, so by uniqueness it is the physical root and $\rho>0$. If all three roots are real, every root tends to the axis and $\rho=0$. A delta function of weight $g$ would make $|G(E+i\eta)|\ge g/\eta$, which the bound $|G|<1/t$ forbids. Thus $\rho(E)>0$ exactly when $E=\mathcal Z(w)$ has a single real solution, counted with multiplicity.

### (d) Equal concentrations

At $c=1/2$, $E=0$, equation (3) factorizes:
$$G\,(t^4G^2+t^2-a^2)=0.$$
For $a<t$ there is a complex pair, the physical member is $G=-i\sqrt{t^2-a^2}/t^2$, and with $t^2-a^2=(D^2-\delta^2)/4$, $t^2=D^2/4$,
$$\rho(0)=\frac{2\sqrt{D^2-\delta^2}}{\pi D^2}.$$
At $\delta=0$ this is $\rho_0(0)=2/\pi D$. The root $G=0$ exists for every $\delta$, and choosing it for $\delta<D$ is an error. For $a\ge t$ all roots are real and $\rho(0)=0$.

One energy does not establish a gap, nor exclude gaps elsewhere, so the real solutions must be counted for all $E$. Here
$$\mathcal Z(w)=w+\frac{t^2w}{w^2-a^2},\qquad \mathcal Z'=1-\frac{t^2}{2}\left[\frac{1}{(w-a)^2}+\frac{1}{(w+a)^2}\right]=1-\frac{t^2(w^2+a^2)}{(w^2-a^2)^2},$$
and $\mathcal Z$ is odd. Setting $\mathcal Z'=0$ with $u=w^2$ gives $(u-a^2)^2=t^2(u+a^2)$, that is $u^2-(2a^2+t^2)u+a^2(a^2-t^2)=0$. Its discriminant is $(2a^2+t^2)^2-4a^4+4a^2t^2=t^2(t^2+8a^2)$, so
$$w_\pm^2=a^2+\frac{t^2}{2}\pm\frac t2\sqrt{t^2+8a^2},\qquad w_+^2w_-^2=a^2(a^2-t^2). \tag{5}$$
Because the square root exceeds $t$, $w_+^2>a^2>w_-^2$, and the product shows that $w_-$ is real and nonzero only for $a>t$.

For $w>a$, $\mathcal Z''=t^2[(w-a)^{-3}+(w+a)^{-3}]>0$ and $\mathcal Z\to+\infty$ at both ends, so $\mathcal Z$ has one minimum $E_{\rm out}=\mathcal Z(w_+)>0$. This region supplies two solutions for $E>E_{\rm out}$ and none below; $w<-a$ is its mirror image. On $(-a,a)$, $\mathcal Z$ runs from $+\infty$ to $-\infty$ and supplies at least one solution for every $E$. Hence $\rho=0$ for $|E|\ge E_{\rm out}$. The bracket in $\mathcal Z'$ is even and convex on $(-a,a)$, so $\mathcal Z'$ is largest at $w=0$, where it equals $1-t^2/a^2$.

For $a<t$, $\mathcal Z'<0$ throughout $(-a,a)$. There is one simple real solution for every $|E|<E_{\rm out}$, and the band is a single interval. For $a=t$ the same holds except at $E=0$, where $w=0$ is a triple root. For $a>t$, $\mathcal Z$ falls to a minimum at $-w_-$, rises through zero to a maximum $E_{\rm in}=\mathcal Z(w_-)>0$, and falls again. Every $|E|\le E_{\rm in}$ has three real solutions, which is a gap. Also $E_{\rm in}<E_{\rm out}$: otherwise $E=E_{\rm out}$ would have the double root $w_+$, a root in $(-a,-w_-)$ and a root in $[w_-,a)$, four in all for a cubic. The spectrum is $E_{\rm in}<|E|<E_{\rm out}$, and the splitting condition $a>t$ is $\delta>D$, the half bandwidth.

The weights follow from large $z$. The physical root is simple, so $G$ is analytic above the axis; it continues below by conjugation through the regions where $\rho=0$, and Cauchy's theorem on a contour round the band gives $G(z)=\int\rho(E)\,dE/(z-E)$, whose coefficients of $z^{-n-1}$ are the moments. From $G=w/(w^2-a^2)=1/w+a^2/w^3+\dots$ and $w=z-t^2/z+\dots$ one finds $G=1/z+(t^2+a^2)/z^3+\dots$ The norm is 1 and the second moment is $t^2+a^2$. Since $\mathcal Z(-w^*)=-\mathcal Z(w)^*$ and $-w^*$ has the same imaginary part as $w$, $\rho(-E)=\rho(E)$, and each subband holds weight $1/2$.

Placing full host bands at $\pm a$ would give the threshold $\delta>2D$, but the CPA subbands are narrower than that. For $a\gg t$ and $w=a+y$ with small $y$, $\mathcal Z-a\approx y+t^2/(2y)$, with extrema $\pm\sqrt2\,t$ at $y=\pm t/\sqrt2$. The half width is $D/\sqrt2$, because only half of the sites are available for resonant hopping (the factor $1/2$ in $t^2/(2y)$ is $c_A$). Narrowing alone would put the threshold at $a=D/\sqrt2$, that is $\delta=\sqrt2D$. The exact relation is $\mathcal Z-a=y+t^2/(2y)+t^2/[2(2a+y)]$. The last term comes from the B sites, is positive for $w>-a$ and pushes the upper subband away from the lower one. It is about $t^2/4a$ for $a\gg t$, it is not small near $a=t$, and keeping it gives the threshold $\delta=D$ found above.

### (e) The band centre

For $c=1/2$ the self-energy is simple:
$$\Sigma=w-\frac{w^2-a^2}{w}=\frac{a^2}{w}.$$
For $t=0$, $w=z$ and $\Sigma=a^2/z$. For $a\ll t$, $w=1/G+\Sigma\approx1/G_0$ and $\Sigma\approx a^2G_0(z)$, the second-order Born result.

In the gap, a simple real root $w_0$ moves to $w_0+i\eta/\mathcal Z'(w_0)$ when $E\to E+i\eta$, so the physical one has $\mathcal Z'>0$: the rising piece $|w|<w_-$. Near $w=0$, $z\approx(1-t^2/a^2)w$ and $F\approx-w/a^2$, so
$$G\approx-\frac{z}{a^2-t^2},\qquad\Sigma\approx\frac{a^2-t^2}{z}.$$
The pole of the atomic limit survives with residue $(\delta^2-D^2)/4$, which vanishes at the threshold. Below it $w(0)=i\sqrt{t^2-a^2}$ and $\Sigma(0)$ is finite and imaginary.

At $a=t$, $\mathcal Z=w^3/(w^2-t^2)\approx-w^3/t^2$. For $E>0$ the root of $w^3=-t^2E$ above the axis has phase $\pi/3$, for $E<0$ phase $2\pi/3$, and both have sine $\sqrt3/2$:
$$\rho\approx\frac{\sqrt3}{2\pi}\,t^{-4/3}|E|^{1/3}.$$
Just above threshold let $p=a^2-t^2$ be small. Then $\mathcal Z=w(w^2-p)/(w^2-a^2)\approx w(p-w^2)/t^2$, whose maximum at $w^2=p/3$ is $E_{\rm in}\approx2p^{3/2}/(3\sqrt3\,t^2)$. With $x=(\delta-D)/D$, $p=D^2(2x+x^2)/4\approx D^2x/2$, so $p^{3/2}/t^2\approx4Dx^{3/2}/(2\sqrt2)$ and
$$2E_{\rm in}\approx\frac{8}{3\sqrt6}\,D\,x^{3/2}=1.0887\,D\,x^{3/2}.$$
The gap opens with zero slope. A calculation with broadening $\eta$ resolves it only when $\eta$ is smaller than its width, that is for $x\gtrsim(\eta/D)^{2/3}$.

### (f) Numbers

The chosen input is $D=0.20$ Ry $=2.721$ eV. Then $t=0.10$ Ry and $\rho_0(0)=3.1831$ Ry$^{-1}$.

For $\delta=0.12$ Ry, $\rho(0)=2\sqrt{0.20^2-0.12^2}/(\pi\,0.20^2)=2.5465$ Ry$^{-1}$. With $w_+=0.13583$ Ry the single band ends at $\pm0.22730$ Ry, and the second moment is $0.10^2+0.06^2=0.0136$ Ry$^2$. Closer to threshold $\rho(0)$ falls to $1.3875$ Ry$^{-1}$ at $\delta/D=0.90$ and $0.6334$ Ry$^{-1}$ at $0.98$.

For $\delta=0.20$ Ry, $w_+=0.17321$ Ry and $E_{\rm out}=0.25981$ Ry. The cusp prefactor is $5.9390$ Ry$^{-4/3}$, so at $E=10^{-6}$ Ry the law gives $5.9390\times10^{-2}=0.05939$ Ry$^{-1}$, which agrees with the value from the cubic to these four figures. At $x=0.001$ the exact gap is $6.8813\times10^{-6}$ Ry against the asymptotic $6.8853\times10^{-6}$ Ry.

For $\delta=0.30$ Ry, $a=0.15$ Ry and $\sqrt{t^2+8a^2}=0.43589$ Ry. Equation (5) gives $w_\pm^2=0.15^2+0.10^2/2\pm0.05\times0.43589$, that is $0.049294$ and $0.005706$ Ry$^2$, so $w_+=0.22202$ Ry and $w_-=0.07553$ Ry. Then
$$E_{\rm in}=0.07553\left(1+\frac{0.10^2}{0.005706-0.15^2}\right)=0.03056\ \text{Ry},$$
$$E_{\rm out}=0.22202\left(1+\frac{0.10^2}{0.049294-0.15^2}\right)=0.3049\ \text{Ry}.$$
The gap is $0.06112$ Ry $=0.832$ eV, each subband is $0.27433$ Ry wide, slightly less than the limit $\sqrt2D$, and the residue of $\Sigma$ is $0.15^2-0.10^2=0.0125$ Ry$^2$. At $z=i\eta$ with $\eta=10^{-6}$ Ry, $-\operatorname{Im}G/\pi=\eta/(\pi\times0.0125)=2.546\times10^{-5}$ Ry$^{-1}$; this is proportional to $\eta$ and comes from the broadening, not from states in the gap.

At $E=0.15$ Ry, equation (3) is $0.0001\,G^3-0.0030\,G^2+0.0100\,G-0.1500=0$, with roots $28.3391$ and $0.8305\pm7.2278i$ Ry$^{-1}$. The real root violates $|tG|<1$ and the root with positive imaginary part would give negative $\rho$. The physical one is $G=0.8305-7.2278i$, with $|tG|=0.7275$, $w=0.15-0.10^2G=0.14170+0.07228i$ Ry, $\Sigma=0.15^2/w=0.12601-0.06427i$ Ry and $\rho=7.2278/\pi=2.3007$ Ry$^{-1}$.

The numerical check below reaches these results by other roads. It integrates $G_0$ by quadrature and derives (3) symbolically from $\sum_i c_iT_i=0$. It solves CPA without the cubic by iterating $\Sigma\to\Sigma+\langle T\rangle/(1+\langle T\rangle G)$, whose fixed point is $\langle T\rangle=0$, and compares with the physical root (also for $c\ne1/2$), with $\rho(0)$ and with the residue. Near the pole $\Sigma G\approx-1$, so it evaluates $1+\Sigma G$ as $\int\rho_0(\varepsilon)(z-\varepsilon)\,d\varepsilon/(z-\Sigma-\varepsilon)$ to avoid rounding loss. The edges are compared with the exact real zeros of the discriminant of (3), where two roots coincide, and the norm and second moment are integrated. It also diagonalizes a random symmetric matrix of size 1600 with hopping variance $t^2/N$ between all sites, plus site energies $\pm a$. At six test energies the integrated density of states agrees within $0.0011$; for $\delta=0.30$ Ry the middle eigenvalues are $-0.0305$ and $0.0310$ Ry and the extremes $-0.3049$ and $0.3052$ Ry, while for $\delta=0.12$ Ry the middle pair is $\pm0.0001$ Ry, with no gap.

### (g) Limits of validity

The threshold $\delta=D$ is a property of CPA, for this band shape and for $c=1/2$. At other concentrations it moves. A single A atom in a B host has $T=\delta/(1-\delta G_0)$, and $G_0=q/t$ decreases from $1/t$ at the upper band edge, so a level splits off once $\delta>t=D/2$.

On a lattice of finite dimension whose hopping has spectrum $[-D,D]$, a strict gap needs more. Write $H-E=(V-E)+K$ with $V$ the site energies. The norm of $K$ is $D$ and every eigenvalue of $V-E$ has modulus at least $a-|E|$, so $H-E$ is invertible for $|E|<a-D$: a gap is guaranteed for $\delta>2D$. Conversely, a pure cluster of $n$ A sites occurs with probability $c^n$, small but nonzero, and a wave packet inside a large one has energy as close as desired to any point of $[a-D,a+D]$. For $D<\delta<2D$ one has $a<D$, so this interval and its B counterpart $[-a-D,-a+D]$ overlap; the CPA gap is therefore filled with states (the argument does not fix their density), and the outer edge extends to $a+D$, which is $0.35$ Ry rather than $0.3049$ Ry for $\delta=0.30$ Ry. A single-site average cannot see such clusters. In the random matrix every site couples weakly to all others, no site has a purely A or B neighbourhood, and the computed spectrum shows the sharp CPA edges. Short-range order or hopping that depends on the species also lies outside equation (2).

## Computed values

The program is published apart. Its output:

```
D = 0.20 Ry = 2.721 eV, t = D/2 = 0.10 Ry, c = 0.5
1 Ry = 13.6057 eV; host rho0(0) = 3.1831 1/Ry
delta/D = 0.60: rho(0) iterated 2.5465, formula 2.5465 1/Ry
delta/D = 0.90: rho(0) iterated 1.3875, formula 1.3875 1/Ry
delta/D = 0.98: rho(0) iterated 0.6334, formula 0.6334 1/Ry
delta/D = 1.02: rho(i 1e-6 Ry) = 7.879e-04 1/Ry, z*Sigma = 0.000404, a^2-t^2 = 0.000404 Ry^2
delta/D = 1.10: rho(i 1e-6 Ry) = 1.516e-04 1/Ry, z*Sigma = 0.002100, a^2-t^2 = 0.002100 Ry^2
delta/D = 1.50: rho(i 1e-6 Ry) = 2.546e-05 1/Ry, z*Sigma = 0.012500, a^2-t^2 = 0.012500 Ry^2
delta = 0.12 Ry: a = 0.06 Ry, sqrt(t^2+8a^2) = 0.19698 Ry
  w+ = 0.13583 Ry, E_out = 0.22730 Ry, a + D = 0.26 Ry
  norm = 1.000000, second moment = 0.013600 Ry^2
delta = 0.20 Ry: a = 0.10 Ry, sqrt(t^2+8a^2) = 0.30000 Ry
  w+ = 0.17321 Ry, E_out = 0.25981 Ry, a + D = 0.30 Ry
  norm = 1.000000, second moment = 0.020000 Ry^2
delta = 0.30 Ry: a = 0.15 Ry, sqrt(t^2+8a^2) = 0.43589 Ry
  w+ = 0.22202 Ry, E_out = 0.30489 Ry, a + D = 0.35 Ry
  norm = 1.000000, second moment = 0.032500 Ry^2
  w-^2 = 0.005706 Ry^2, w+^2 = 0.049294 Ry^2
  w- = 0.07553 Ry, E_in = 0.03056 Ry
  gap = 0.06112 Ry = 0.832 eV, subband width = 0.27433 Ry
delta = D: cusp prefactor 5.9390 Ry^(-4/3); rho(1e-6 Ry) = 0.05939, asymptote 0.05939 1/Ry
8/(3 sqrt 6) = 1.0887; x = 0.001: gap 6.8813e-06, asymptote 6.8853e-06 Ry
E = 0.15 Ry, delta = 0.3 Ry: coefficients 0.0001, -0.0030, 0.0100, -0.1500
  root G = 28.3391 +0.0000i 1/Ry
  root G = 0.8305 +7.2278i 1/Ry
  root G = 0.8305 -7.2278i 1/Ry
  w = 0.14170 +0.07228i Ry, |tG| = 0.7275
  Sigma = 0.12601 -0.06427i Ry, rho = 2.3007 1/Ry
random matrix N = 1600, delta = 0.12 Ry: max integrated-DOS deviation 0.0011
  extremes -0.2262, 0.2276 Ry; middle pair -0.0001, 0.0001 Ry
random matrix N = 1600, delta = 0.30 Ry: max integrated-DOS deviation 0.0010
  extremes -0.3049, 0.3052 Ry; middle pair -0.0305, 0.0310 Ry
ALL CHECKS PASSED
```
